# Slowest Metal Decay Mode in a Denuded Zone beside Uniform Sinks: verification in Python

```python
"""Slowest decay of a dissolved metal in a sink-free zone next to sinks.

Result under test: u = C - C_eq obeys u_t = D u_xx for 0 < x < d and
u_t = D u_xx - k u for x > d, with u_x = 0 at x = 0. The slowest mode decays
at rate lam = D theta^2/d^2, where cos(theta) = theta/Lam, 0 < theta < pi/2,
and Lam = d sqrt(k/D). The bulk tail is exp(-kappa (x-d)), with
kappa d = theta tan(theta). From a uniform start the late surface value is
A exp(-lam t), with A = 2/(theta sin(theta) + cos(theta)).
The numerical checks use a finite-volume grid with lengths in units of d
and times in units of d^2/D.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def theta_slowest(Lam):
    return brentq(lambda th: Lam * np.cos(th) - th, 0.0, np.pi / 2,
                  xtol=1e-14)


def grid_operator(Lam, length, n, surface_loss=0.0, ramp=0.0,
                  absorbing_end=True):
    """Diagonal and off-diagonal of -d2/dx2 + sinks, n cells per d."""
    h = 1.0 / n
    m = int(round(length * n))
    x = (np.arange(m) + 0.5) * h
    if ramp > 0:
        sink = Lam**2 * np.clip((x - 1) / ramp + 0.5, 0, 1)
    else:
        sink = Lam**2 * (x > 1)
    diag = 2 / h**2 + sink
    diag[0] += -1 / h**2 + surface_loss / (1 + surface_loss * h / 2) / h
    diag[-1] += (1 if absorbing_end else -1) / h**2
    return diag, -np.ones(m - 1) / h**2


def grid_slowest(*args, **kwargs):
    diag, off = grid_operator(*args, **kwargs)
    return eigh_tridiagonal(diag, off, eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


def grid_isolated(Lam, length, n, **kwargs):
    diag, off = grid_operator(Lam, length, n, **kwargs)
    return eigh_tridiagonal(diag, off, eigvals_only=True, select='v',
                            select_range=(-1.0, Lam**2))


# Slowest rate against diagonalization, from weak to strong sinks
worst = 0.0
for Lam in (0.5, 1.5, 4.0, 10.0):
    th = theta_slowest(Lam)
    length = np.ceil(1 + 14 / (th * np.tan(th)))
    rate = grid_slowest(Lam, length, 200)
    worst = max(worst, abs(rate / th**2 - 1))
assert worst < 5e-4  # second-order grid error

# All isolated modes, including the number of them, for strong sinks
Lam = 10.0
roots = []
for branch in range(int(Lam / np.pi) + 1):
    low = branch * np.pi
    high = min(low + np.pi / 2, Lam)
    roots.append(brentq(lambda t: t * np.sin(t)
                        - np.sqrt(max(Lam**2 - t**2, 0)) * np.cos(t),
                        low, high))
modes = grid_isolated(Lam, 12, 200)
assert len(modes) == len(roots)
assert np.allclose(modes, np.array(roots)**2, rtol=2e-3)
# A second mode appears only when Lam exceeds pi
assert len(grid_isolated(2.9, 40, 100)) == 1
assert len(grid_isolated(3.6, 40, 100)) == 2

# Strong-sink and weak-sink limits, with the strong-sink error term
strong = 100.0
extended = (np.pi / 2 * strong / (1 + strong))**2
deficit = 1 - theta_slowest(strong)**2 / extended
assert abs(deficit * 12 * strong**3 / np.pi**2 - 1) < 0.06
weak = 0.05
assert abs((1 - (theta_slowest(weak) / weak)**2) / weak**2 - 1) < 0.005

# Example: rough values for iron in internally gettered silicon
D = 2e-7                 # cm2/s
d = 30e-4                # cm
radius = 40e-7           # cm
density = 5e9            # cm-3
T = 873.0                # K
C_start, C_eq = 1e12, 2e9  # cm-3
wafer = 775e-4           # cm
boron = 1e16             # cm-3
silicon_atoms = 5e22     # cm-3
E_migration, E_pair = 0.66, 0.60  # eV
k = 4 * np.pi * D * radius * density
L = np.sqrt(D / k)
Lam = d / L
th = theta_slowest(Lam)
lam = D * th**2 / d**2
tau = 1 / lam
kd = th * np.tan(th)
tail = d / kd
A = 2 / (th * np.sin(th) + np.cos(th))
unit_time = d**2 / D
tau_absorber = 4 * d**2 / (np.pi**2 * D)
tau_extended = 4 * (d + L)**2 / (np.pi**2 * D)
assert tau > tau_absorber and tau > 1 / k

# Time evolution from a uniform start
diag, off = grid_operator(Lam, 16, 50, absorbing_end=False)
rates, vectors = eigh_tridiagonal(diag, off)
overlap = vectors.sum(axis=0)


def evolved(seconds):
    u = vectors @ (np.exp(-rates * seconds / unit_time) * overlap)
    return (9 * u[0] - u[1]) / 8, u[:50].mean()


t_percent = np.log(A / 0.01) / lam
surface, average = evolved(t_percent)
assert abs(surface / 0.01 - 1) < 5e-3
assert abs(average / (0.01 * np.sin(th) / th) - 1) < 5e-3

# Sensitivity to the sink rate and to weak surface loss
base = grid_slowest(Lam, 20, 200)
up = grid_slowest(Lam * np.sqrt(1.01), 20, 200)
down = grid_slowest(Lam * np.sqrt(0.99), 20, 200)
slope = np.log(up / down) / np.log(1.01 / 0.99)
assert abs(slope * (1 + kd) - 1) < 2e-3
small_s = 1e-3
shift = (grid_slowest(Lam, 20, 200, surface_loss=small_s) - base) / small_s
assert abs(shift / (2 / (1 + 1 / kd)) - 1) < 5e-3
s_ten_percent = 0.1 * lam * (d + tail) / 2

# Reflecting plane at finite depth, tested where the effect is visible


def finite_depth(t, depth=1.6):
    kap = np.sqrt(max(Lam**2 - t**2, 0))
    return t * np.sin(t) - kap * np.tanh(kap * (depth - 1)) * np.cos(t)


th_thin = brentq(finite_depth, 1e-6, min(Lam, np.pi / 2))
thin = grid_slowest(Lam, 1.6, 200, absorbing_end=False)
assert abs(thin / th_thin**2 - 1) < 5e-4
assert abs(thin / base - 1) > 0.02
wafer_factor = np.exp(-2 * (wafer / 2 - d) / tail)

# An absorbing surface leaves no isolated mode for these parameters
absorbing_count = len(grid_isolated(Lam, 40, 100, surface_loss=1e9))
assert absorbing_count == 0

# One spherical sink in its own reflecting cell: test of 4 pi D r N
cell = (3 / (4 * np.pi * density))**(1 / 3)
ratio = radius / cell
mu = brentq(lambda y: np.sin(y * (1 - ratio))
            - y * np.cos(y * (1 - ratio)), 0.01, 1.5)
k_cell = D * mu**2 / cell**2
assert abs(k_cell / k - 1) < 0.03

# Sizes of neglected effects
tau_half = unit_time / theta_slowest(Lam / np.sqrt(2))**2
ramp_width = 10e-4
tau_ramp = unit_time / grid_slowest(Lam, 20, 200, ramp=ramp_width / d)
spacing = density**(-1 / 3)
d_shift = d + spacing / 2
tau_shift = d_shift**2 / D / theta_slowest(d_shift / L)**2
kT = k_boltzmann * T / e_charge
kT_cold = k_boltzmann * (T - 10) / e_charge
tau_cold = tau * np.exp(E_migration * (1 / kT_cold - 1 / kT))
pair_ratio = 4 * boron / silicon_atoms * np.exp(E_pair / kT)
metal_per_sink = C_start / density
sink_sites = 4 * np.pi / 3 * radius**3 * silicon_atoms
t_floor = np.log(A * (C_start - C_eq) / C_eq) / lam

print(f"diffusivity D = {D:.1e} cm2/s at T = {T:.0f} K")
print(f"zone depth d = {d*1e4:.1f} um")
print(f"sink radius = {radius*1e7:.0f} nm, density = {density:.1e} cm-3")
print(f"bulk capture rate k = {k:.5f} 1/s")
print(f"bulk capture time 1/k = {1/k:.2f} s")
print(f"capture length L = {L*1e4:.2f} um")
print(f"Lam = d/L = {Lam:.4f} (no unit)")
print(f"root theta = {th:.5f} rad")
print(f"cos(theta) = {np.cos(th):.5f} (no unit)")
print(f"slowest rate lam = {lam:.5f} 1/s")
print(f"decay time 1/lam = {tau:.2f} s = {tau/60:.3f} min")
print(f"grid decay time = {unit_time/base:.2f} s")
print(f"kappa d = {kd:.4f} (no unit)")
print(f"bulk tail length 1/kappa = {tail*1e4:.2f} um")
print(f"perfect-absorber time = {tau_absorber:.2f} s")
print(f"extended-thickness time = {tau_extended:.2f} s")
print(f"late amplitude A = {A:.4f} (no unit)")
print(f"time to 1% surface excess = {t_percent:.1f} s")
for seconds in (30, 60, 120, 300):
    full = evolved(seconds)[0]
    single = A * np.exp(-lam * seconds)
    print(f"surface u/u0 at {seconds} s: full {full:.5f}, mode {single:.5f}")
print(f"largest relative error, slowest-rate tests = {worst:.1e}")
print(f"isolated modes at Lam = 10: {len(modes)}")
print(f"d ln(lam)/d ln(k), formula = {1/(1+kd):.4f}, grid = {slope:.4f}")
print(f"decay time, half capture efficiency = {tau_half:.2f} s")
print(f"decay time, edge ramp {ramp_width*1e4:.0f} um = {tau_ramp:.2f} s")
print(f"mean sink spacing = {spacing*1e4:.2f} um")
print(f"decay time, edge half a spacing deeper = {tau_shift:.2f} s")
print(f"migration energy = {E_migration:.2f} eV")
print(f"decay time, 10 K colder = {tau_cold:.2f} s")
print(f"surface loss for +10% rate = {s_ten_percent:.2e} cm/s")
print(f"isolated modes with absorbing surface = {absorbing_count}")
print(f"cell capture rate / k = {k_cell/k:.4f} (no unit)")
print(f"diffusion time across a sink cell = {cell**2/D:.3f} s")
print(f"wafer thickness = {wafer*1e4:.0f} um")
print(f"finite-wafer factor = {wafer_factor:.1e} (no unit)")
print(f"boron = {boron:.1e} cm-3, pair binding = {E_pair:.2f} eV")
print(f"paired/free positive iron = {pair_ratio:.1e} (no unit)")
print(f"initial iron = {C_start:.1e} cm-3, solubility = {C_eq:.1e} cm-3")
print(f"initial iron atoms per sink = {metal_per_sink:.0f}")
print(f"silicon sites in one sink volume = {sink_sites:.2e}")
print(f"time until surface excess equals solubility = {t_floor:.1f} s")
print("all good")
```

Output:

```
diffusivity D = 2.0e-07 cm2/s at T = 873 K
zone depth d = 30.0 um
sink radius = 40 nm, density = 5.0e+09 cm-3
bulk capture rate k = 0.05027 1/s
bulk capture time 1/k = 19.89 s
capture length L = 19.95 um
Lam = d/L = 1.5040 (no unit)
root theta = 0.91596 rad
cos(theta) = 0.60903 (no unit)
slowest rate lam = 0.01864 1/s
decay time 1/lam = 53.64 s = 0.894 min
grid decay time = 53.64 s
kappa d = 1.1929 (no unit)
bulk tail length 1/kappa = 25.15 um
perfect-absorber time = 18.24 s
extended-thickness time = 50.55 s
late amplitude A = 1.4975 (no unit)
time to 1% surface excess = 268.7 s
surface u/u0 at 30 s: full 0.78037, mode 0.85599
surface u/u0 at 60 s: full 0.47598, mode 0.48928
surface u/u0 at 120 s: full 0.15939, mode 0.15986
surface u/u0 at 300 s: full 0.00558, mode 0.00558
largest relative error, slowest-rate tests = 6.0e-05
isolated modes at Lam = 10: 4
d ln(lam)/d ln(k), formula = 0.4560, grid = 0.4560
decay time, half capture efficiency = 76.64 s
decay time, edge ramp 10 um = 53.04 s
mean sink spacing = 5.85 um
decay time, edge half a spacing deeper = 59.51 s
migration energy = 0.66 eV
decay time, 10 K colder = 59.38 s
surface loss for +10% rate = 5.14e-06 cm/s
isolated modes with absorbing surface = 0
cell capture rate / k = 1.0202 (no unit)
diffusion time across a sink cell = 0.658 s
wafer thickness = 775 um
finite-wafer factor = 4.5e-13 (no unit)
boron = 1.0e+16 cm-3, pair binding = 0.60 eV
paired/free positive iron = 2.3e-03 (no unit)
initial iron = 1.0e+12 cm-3, solubility = 2.0e+09 cm-3
initial iron atoms per sink = 200
silicon sites in one sink volume = 1.34e+07
time until surface excess equals solubility = 354.9 s
all good
```
